# Why cubic zirconia's unstable X-point mode adds no direct static permittivity

A lattice-dynamics calculation of the permittivity of cubic zirconia soon forces a decision. In the 12-atom cubic cell some modes have imaginary frequencies, and the static permittivity is a sum of terms with squared frequencies in the denominators. Should the unstable modes be included, deleted by hand, or taken as a sign that the number is meaningless? Their terms are zero, because their dipoles cancel, so in an exact calculation they add nothing to the sum. They do, however, decide about which structure the sum should be evaluated.

## The displacement pattern

Let \(a\) be the cubic lattice constant. With a zirconium atom at the origin, the oxygen atoms form a simple cubic lattice of spacing \(a/2\):

\[
\mathbf r_{ijk}=\frac a4(1,1,1)+\frac a2(i,j,k),
\]

with integers \(i,j,k\). In the unstable mode considered here, oxygen columns parallel to \(z\) move along \(z\), and neighbouring columns move oppositely:

\[
u_z(i,j,k)=u\,s,\qquad s=(-1)^{i+j}.
\]

Two equivalent modes are obtained by exchanging the axes.

The primitive translations are \(\mathbf R=\frac a2(n_1,n_2,n_3)\) with \(n_1+n_2+n_3\) even. Such a translation multiplies the displacement by \((-1)^{n_1+n_2}\). Since the sum of the three integers is even, this equals \((-1)^{n_3}\), so

\[
(-1)^{n_1+n_2}=e^{i\mathbf q\cdot\mathbf R},\qquad \mathbf q=\frac{2\pi}{a}(0,0,1).
\]

This \(\mathbf q\) is an X point. The phase factor is \(+1\) or \(-1\), never an intermediate value.

## The cancellation, and what a cell dipole means

Let \(Z^*_{\kappa,\alpha\beta}\) be the effective charge tensor of sublattice \(\kappa\): the dipole along \(\alpha\), in units of \(e\), per unit displacement along \(\beta\), at zero macroscopic field. It includes the electronic charge that the moving ion displaces around it. Because the undistorted crystal is periodic, the tensor is the same in every primitive cell. To first order in \(u\), the polarization of a crystal of volume \(V\) is therefore

\[
P_\alpha=\frac{e}{V}\Big(\sum_\kappa Z^*_{\kappa,\alpha z}u_\kappa\Big)\sum_{\mathbf R}e^{i\mathbf q\cdot\mathbf R},
\]

where \(u_\kappa\) is the displacement in the home cell. Call the last sum \(\Sigma\). Shifting every \(\mathbf R\) by \(\mathbf R_0=\frac a2(0,1,1)\) merely relabels the cells of a periodic crystal, but it multiplies each term by \(e^{i\mathbf q\cdot\mathbf R_0}=-1\). Hence \(\Sigma=-\Sigma\), and \(\Sigma=0\). No assumption about the size or shape of the charge tensors was needed.

The picture of neighbouring cells cancelling in pairs needs some care. Take the two oxygens of the home cell at \(\pm\frac a4(1,1,1)\). The second has \(i=j=k=-1\), so both move the same way. For an oxygen charge \(Z_O=-2.85\) and a displacement of 0.0250 nm, the cell dipole is

\[
2Z_Oeu=2(-2.85)(0.0250)\,e\,\text{nm}=-0.1425\,e\,\text{nm}.
\]

Of the twelve nearest cells, the eight with \(n_3=\pm1\) have the opposite dipole and the four with \(n_3=0\) have the same one. Now assign the oxygen at \(\frac a4(1,3,1)\) to the home cell instead. It is a lattice translation of the former partner, so this is an equally valid primitive cell, but its two oxygens move oppositely and its dipole is zero. The cell dipole depends on bookkeeping; the vanishing total does not.

The cancelled quantity is large. With \(a=0.51\) nm the primitive volume is \(\Omega=a^3/4=0.03316\) nm³. If all the compact-cell dipoles pointed the same way, the polarization would have magnitude \(0.1425/0.03316=4.30\) \(e\)/nm², or 68.8 µC/cm².

## A crystal of springs

A solvable model shows the consequence for the response. Ions with charges \(Z_{Zr}=5.70\) and \(Z_O=-2.85\) are joined by effective springs, each with a longitudinal and a transverse constant. For Zr–O bonds these are \(k_L=125\) and \(k_T=50\) eV/nm²; for nearest O–O pairs they are \(l=300\) and \(t=-50\) eV/nm². The negative constant represents the forces that favour opposite motion of neighbouring columns. The springs stand for all forces at zero macroscopic field. They are rough values chosen to resemble zirconia, not a first-principles result.

Displace one oxygen while its four zirconium neighbours stay fixed. The bond directions \(\mathbf n\) are tetrahedral, so \(\sum n_\alpha n_\beta=\frac43\delta_{\alpha\beta}\). The restoring constant is isotropic:

\[
\kappa_O=4k_T+\frac43(k_L-k_T)=\frac43(k_L+2k_T)=300\ \text{eV/nm}^2.
\]

In the X pattern the zirconium atoms do stay at rest. The eight oxygens around a zirconium lie along \((s_x,s_y,s_z)/\sqrt3\) with each \(s_\alpha=\pm1\), and their displacements are proportional to \(s_xs_y\). The force component \(\alpha\) on the zirconium contains \(\sum s_xs_y\,s_\alpha s_z\) and, for \(\alpha=z\), also \(\sum s_xs_y\). For \(\alpha=x,y,z\) the first sum reduces to \(\sum s_ys_z\), \(\sum s_xs_z\) and \(\sum s_xs_y\). All vanish over the eight corners.

The O–O springs do feel the pattern. Neighbours along \(z\) move together and store no energy. The four neighbours along \(\pm x\) and \(\pm y\) have relative displacement \(2u\), perpendicular to the bond. Each such bond stores \(\frac12t(2u)^2=2tu^2\) and is shared by two atoms, which gives \(4tu^2\) per oxygen. The energy per oxygen is

\[
\frac12\kappa_Ou^2+4tu^2=\frac12\kappa_Xu^2,\qquad
\kappa_X=\kappa_O+8t=-100\ \text{eV/nm}^2.
\]

With an oxygen mass of 16.00 u, the wavenumber is \(130.4i\) cm⁻¹. On the grid of wavevectors examined, the next lowest value is \(121.3i\) cm⁻¹, so the instability is deepest at X but not confined to it. The other unstable waves also have nonzero wavevector, and their phase sums vanish by the same relabelling argument.

## What a uniform field can drive

Let \(Q_m\) be the mass-weighted normal coordinates, \(\omega_m^2\) their squared frequencies and \(S_m=\partial(VP)/\partial Q_m\) their dipoles along the field \(E\). The harmonic energy is

\[
F=\sum_m\left(\frac12\omega_m^2Q_m^2-S_mQ_mE\right).
\]

Setting \(\partial F/\partial Q_m=0\) gives \(Q_m=S_mE/\omega_m^2\). Inserting this into \(P=\sum_mS_mQ_m/V\), and adding the electronic part, yields

\[
\varepsilon=\varepsilon_\infty+\frac{1}{\varepsilon_0V}\sum_m\frac{S_m^2}{\omega_m^2}.
\]

For the X mode \(S_X=0\). The field exerts no generalized force on it, and its term is zero for any nonzero \(\omega_X^2\), of either sign. At \(\omega_X^2=0\) the harmonic amplitude is undetermined, but whatever its value it carries no dipole.

For \(\omega_X^2<0\) the cubic crystal is a saddle point. The formula then describes a stationary response with the unstable coordinates held at zero, not the response of a crystal in equilibrium.

The permittivity comes from the polar zone-centre mode, in which both oxygens of every cell move by \(w\) relative to zirconium. All O–O separations are unchanged, so the O–O springs drop out. The elastic energy per primitive cell is \(2\cdot\frac12\kappa_Ow^2\). Neutrality, \(2Z_O=-Z_{Zr}\), makes the cell dipole \(p=-Z_{Zr}ew\). Minimizing \(\kappa_Ow^2+Z_{Zr}ewE\) gives

\[
w=-\frac{Z_{Zr}eE}{2\kappa_O},\qquad
\chi=\frac{p}{\varepsilon_0\Omega E}=\frac{Z_{Zr}^2e^2}{2\varepsilon_0\Omega\kappa_O}.
\]

With \(e/\varepsilon_0=18.095\) V nm,

\[
\chi=\frac{(5.70)^2(18.095)}{2(0.03316)(300)}=29.55 .
\]

Solving the force equations of the 12-atom cell directly gives 29.547, as does the mode sum restricted to the polar modes. With a rough \(\varepsilon_\infty=5.5\), the cubic permittivity is 35.05.

## Softness without a dielectric anomaly

A soft mode contributes a large term to the permittivity only if it is polar. Here \(t\) can be varied with everything else fixed, taking \(\kappa_X\) through 60, 4, −4 and −100 eV/nm². The calculated permittivity is 35.047 in all four cases.

The ions are still charged, and a field with the right spatial pattern moves them. Suppose an imposed force \(Z_OeE_s\) on each oxygen alternates in sign with \(s\). The amplitude is \(u=Z_OeE_s/\kappa_X\). Counting each oxygen dipole with its own sign \(s\), the staggered polarization is \(2Z_Oeu/\Omega\), so

\[
\chi_s=\frac{2Z_O^2e^2}{\varepsilon_0\Omega\kappa_X}.
\]

For the four curvatures this gives 147.7, 2216, −2216 and −88.6. The staggered response diverges as the mode softens, while the uniform response does not notice.

These numbers also show what goes wrong if the dipole of the compact cell is multiplied by the number of cells, ignoring the alternating phase: the cubic permittivity acquires a spurious −88.6. A milder error arises when numerical noise leaves a fraction \(f\) of the dipole uncancelled. The spurious term is \(f^2\chi_s\). At \(\kappa_X=4\) eV/nm², \(f=0.01\) already produces \(10^{-4}\times2216\approx0.2\). Near a softening point, the mode dipole should therefore be set to its symmetry value of zero before it is divided by a small squared frequency.

## After the distortion freezes

The unstable crystal lowers its energy by distorting. Let \(\mathbf w\) be an oxygen displacement relative to the mean of its four zirconium neighbours, and add to each oxygen the energy

\[
c\,\tau w_xw_yw_z+g|\mathbf w|^4+h(w_x^2w_y^2+w_y^2w_z^2+w_z^2w_x^2),
\]

where \(\tau=(-1)^{i+j+k}\) records the alternating orientation of the zirconium tetrahedra. The values are \(g=40\,000\) and \(h=80\,000\) eV/nm⁴, and \(c=8000\) eV/nm³. The cell shape is held fixed.

For the X pattern the energy per oxygen is \(\frac12\kappa_Xu^2+gu^4\). Its derivative, \(\kappa_Xu+4gu^3\), vanishes at

\[
u_0^2=\frac{|\kappa_X|}{4g}=6.25\times10^{-4}\ \text{nm}^2,\qquad u_0=0.0250\ \text{nm}.
\]

The energy there is \(-\kappa_X^2/(8g)+\kappa_X^2/(16g)=-\kappa_X^2/(16g)\) per oxygen, a gain of 31.25 meV per ZrO₂. The curvature is now \(\kappa_X+12gu_0^2=2|\kappa_X|=200\) eV/nm².

The translation \(\mathbf R_0\) is no longer a symmetry, and the former X mode lies at the zone centre of the enlarged cell. The phase argument has lost its footing, but inversion replaces it. Consider \(\mathbf r\to\mathbf R_0-\mathbf r\), an inversion about the midpoint between two zirconium atoms. Inversion about a zirconium leaves the sign \(s\) of a site unchanged but reverses the displacement vector; the shift by \(\mathbf R_0\) reverses \(s\). The two reversals compensate, so the pattern maps onto itself at every amplitude. Polarization is odd under inversion, so changing the amplitude, by any amount, produces none. The former soft mode remains nonpolar in the distorted crystal.

The same inversion reverses \(E\) but not the amplitude, so the amplitude responds only to even powers of the field. For a field along \(z\), let \(v\) be the uniform oxygen displacement relative to zirconium. Averaging \(g(\pm u+v)^4\) over up and down columns gives \(g(u^4+6u^2v^2+v^4)\). The middle term stiffens the polar motion to

\[
k_z=\kappa_O+12gu_0^2=600\ \text{eV/nm}^2 .
\]

It also pushes on the amplitude. For a small change \(\delta\), the energy \(12gu_0v^2\delta+|\kappa_X|\delta^2\) is least at \(\delta=-6gu_0v^2/|\kappa_X|\). At 1 MV/cm, which is 0.1 V/nm, \(|v|=2.85(0.1)/600=4.75\times10^{-4}\) nm and \(\delta=-1.4\times10^{-5}\) nm. Relaxing the full model gives \(-1.36\times10^{-5}\) nm, and 4.015 times as much at twice the field, close to the quadratic law.

## The indirect influence

No direct term does not mean no influence. Along the distortion axis, the ionic susceptibility falls from 29.55 to \(29.55\times300/600=14.77\), and the permittivity to 20.27.

Across the axis there are two effects. For a transverse displacement, \(g\) and \(h\) contribute \((2g+h)u_0^2(w_x^2+w_y^2)\) to the energy, so the curvature becomes

\[
A=\kappa_O+(4g+2h)u_0^2=500\ \text{eV/nm}^2 .
\]

The cubic term adds \(c\,\tau s\,u_0w_xw_y\), and \(\tau s=(-1)^k\). It couples a uniform displacement \(x\) to a different X-point pattern, \(w_y=(-1)^ky\). In that pattern the two oxygen neighbours along \(z\) move oppositely, adding \(2ty^2\) per oxygen, so its curvature is \(B=A+4t=300\) eV/nm². The energy is

\[
\frac12Ax^2+cu_0xy+\frac12By^2 .
\]

Minimizing over \(y\) gives \(y=-cu_0x/B\). Substitution leaves \(\frac12k_xx^2\), with

\[
k_x=A-\frac{(cu_0)^2}{B}=500-\frac{200^2}{300}=366.7\ \text{eV/nm}^2 .
\]

The permittivity across the axis is then \(5.5+29.55\times300/366.7=29.67\). Finite-field relaxation of the model confirms both values.

The frozen distortion has thus lent a dipole to another, formerly silent mode while remaining silent itself. The spectrum shows this: one polar frequency at 262.4 cm⁻¹ in the cubic crystal becomes three, at 179.2, 365.6 and 371.1 cm⁻¹. The last is the motion along the axis, since \(262.4\sqrt{600/300}=371.1\).

This settles the opening decision. A calculation held at the cubic positions gives 35.05, with nothing to add for the unstable modes. A calculation allowed to relax gives 20.27 and 29.67. The difference comes from the change of structure, not from a missing term in the cubic sum.

## Where the cancellation weakens

**Unequal sites.** The cancellation relies on equivalent up and down oxygens. In the distorted model, stiffen one oxygen in eight by 60 eV/nm², with the extra spring at rest at the frozen position so that the structure itself is unchanged. A uniform field now moves that site less than its partners, and the difference between up and down columns is a change of the X amplitude. It becomes linear in the field, \(1.61\times10^{-5}\) nm at 1 MV/cm. The permittivity along the axis drops from 20.27 to 20.11. Most of this is plain stiffening: raising the mean constant from 600 to 607.5 eV/nm² would by itself give 20.09. The remaining 0.02 is the contribution of all internal adjustments, the X mode included. Across the axis the same defect lowers the permittivity from 29.67 to 29.11. If the extra spring is instead measured from the cubic site, it also shrinks the frozen distortion: the mean amplitude falls to 0.0241 nm, a polarization of about 0.8 µC/cm² appears, and the permittivity along the axis rises to 20.63 (across the axis, to 29.77). The linear change of amplitude and the polarization both arise because the stiffened site is repeated on the same column in every cell. If one up site and one down site are stiffened alike, both vanish, so defects spread evenly over the two kinds of column produce neither on average.

**Surfaces.** A film can end with an unpaired plane. In this pattern every {100} oxygen plane contains equal numbers of up and down columns and cancels by itself. Planes of constant \(i+j\) move as units; their spacing is \(a/(2\sqrt2)=0.180\) nm, so 27 of them span about 4.7 nm. With an odd number \(N\) of planes, one is left unpaired, and the frozen pattern can carry a net in-plane dipole. It is tempting to add a term \(f^2\chi_s\) with \(f=1/N\) to the permittivity, but with free surfaces the alternating pattern is no longer a normal mode. Uniform oxygen motion stretches no O–O spring, so cutting those springs alone leaves the response to an in-plane field along \(z\) exactly at its bulk value, for odd and even \(N\) alike, as long as the amplitude is held at its bulk value. The surface effect comes instead from the missing Zr–O bonds and from the altered amplitude near the surface, and it scales as \(1/N\). In a free slab of the model, with \(\mathbf w\) measured from the zirconium neighbours that remain, 27 planes raise the permittivity along \(z\) by 0.21 with the ions at their bulk positions and by 1.18 after relaxation. Slabs of 26 and 28 planes follow the same \(1/N\) law, with no visible odd–even term. (The program's film line, 0.123, evaluates \(f^2\chi_s\) for 19 planes of spacing \(a/2\) and should be disregarded.)

**Strong fields.** At 3 MV/cm the ratio \(P/E\) corresponds to a permittivity of 20.34 along the axis, 0.3% above the weak-field value. The rise has a simple origin. Eliminating \(\delta\) contributes \(-(6gu_0)^2v^4/|\kappa_X|=-9gv^4\), which outweighs the direct \(+gv^4\): the field slightly reduces the distortion that stiffens the polar mode. Across the axis the change at the same field is −0.1% for a field along [100] and −0.6% along [110]. The along-axis value refers to a domain that keeps its orientation. With the cell shape fixed, a domain whose axis lies across the field has the larger permittivity and is lower in enthalpy, by 3.1 meV per 12-atom cell at 3 MV/cm, against a zero-field saddle of 34 meV per cell for uniform reorientation. These small numbers belong to the model, whose 12-atom cell shows no polar minimum; real tetragonal zirconia films can switch into a polar phase at fields of a few MV/cm, and then the response is far from linear.

**Temperature.** This is the largest of the sized corrections. At 300 K the estimated rms displacement of an oxygen relative to its zirconium neighbours is 0.0086 nm per axis, a third of \(u_0\). With \(u_0\) held fixed, averaging the quartic stiffening over this motion gives 18.58 along and 23.34 across the axis, lower by 8% and 21%. These figures use only the wavevectors of the 12-atom cell and are not converged: a 4×4×4 mesh gives 0.0067 nm, 19.15 and 25.25, lower by 6% and 15%. This does not settle the sign. Along the axis the averaging adds the same curvature \(D\) to the polar motion and to the X amplitude. Apart from the cubic term, the frozen amplitude then obeys \(\kappa_X+D+4gu^2=0\), so \(12gu^2\) falls by \(3D\), and \(k_z\) changes by \(D-3D=-2D\). This holds while \(D<|\kappa_X|\); beyond that the distortion vanishes and \(k_z=\kappa_O+D\). Once the distortion is allowed to respond, the polar motion along the axis softens instead: a self-consistent harmonic treatment on the 4×4×4 mesh reduces the amplitude to 0.018 nm and \(k_z\), taken at fixed fluctuations, to about 506 eV/nm²; a 6×6×6 mesh changes these values by less than 1%. This curvature is not yet the full static response, because the fluctuations themselves change in a field. All these estimates are classical and treat the fluctuations as Gaussian; with quantum statistics the 4×4×4 values become 0.016 nm and about 483 eV/nm². They show that thermal effects are not small in this model, whose distortion is already much weakened at 300 K; its free energy has not been compared here with that of the cubic state. Real zirconia becomes cubic only near 2600 K, so the size of this correction should not be carried over to the material.

## Beside real zirconia

Zirconia films in gate stacks and capacitors have permittivities of very roughly 20 to 40, depending on phase, texture and processing, so the model lies in a realistic range. Its anisotropy follows from the chosen anharmonic constants and should not be read as a measured property. Even the direction of the change across the axis depends on them: raising \(c\) to 10 000 eV/nm³ gives 35.89, above the cubic 35.05, and first-principles calculations for tetragonal zirconia place the across-axis value above the cubic one. Pure cubic zirconia is a high-temperature phase; at room temperature it is usually stabilized by dopants such as yttria, which bring oxygen vacancies. That breaks the assumption of equivalent cells. The stiffened-site example moves the permittivity by up to about 2%, in either direction, but a real vacancy also removes charge and displaces its neighbours, and that effect is not sized here. Nor are strain and the change of effective charges with distortion. For a film designer, the conclusion is conditional: in an ordered crystal, softening this oxygen mode does not raise the permittivity directly, whereas the polymorph it selects can change the permittivity substantially.

## Computed results

```
lattice constant = 0.51 nm; primitive volume = 0.03316 nm^3
effective charges Zr, O = 5.70, -2.85 e
electronic permittivity = 5.5
Zr-O springs long., transv. = 125, 50 eV/nm^2
O-O springs long., transv. = 300, -50 eV/nm^2
anharmonic g, h = 40000, 80000 eV/nm^4; c = 8000 eV/nm^3
masses Zr, O = 91.22, 16.00 u
e/eps0 = 18.095 V nm
kappa_O = 300.0 eV/nm^2; kappa_X = -100.0 eV/nm^2
unstable X mode wavenumber = 130.4 i 1/cm
next lowest on q grid = 121.3 i 1/cm
polar zone-centre mode = 262.4 1/cm
largest dipole of unstable modes = 7e-16 e/sqrt(u)
frozen O amplitude u0 = 0.0250 nm
dipole of compact primitive cell = -0.1425 e nm
nearest cells opposite, same = 8, 4
dipole with other primitive cell = 0.0000 e nm
sum over four primitive cells = 0.0000 e nm
polarization if all aligned = 68.8 uC/cm^2
cubic ionic susceptibility, direct = 29.547
cubic ionic susceptibility, polar modes = 29.547
cubic ionic susceptibility, formula = 29.547
cubic static permittivity = 35.05
kappa_X (eV/nm^2), permittivity, staggered susceptibility:
      60.0    35.047       147.7
       4.0    35.047      2216.0
      -4.0    35.047     -2216.0
    -100.0    35.047       -88.6
energy gain of distortion = 31.25 meV per ZrO2
X-mode curvature after freezing = 200.0 eV/nm^2
k_z = 600.0; A = 500.0; B = 300.0; k_x = 366.7 eV/nm^2
distorted permittivity along axis = 20.27
distorted permittivity across axis = 29.67
polar modes after freezing = 179.2, 365.6, 371.1 1/cm
amplitude change at 1 MV/cm = -1.36e-05 nm
amplitude change at 2 MV/cm = -5.44e-05 nm; ratio = 4.015
permittivity along axis at 3 MV/cm = 20.338
thermal energy at 300 K = 25.85 meV
rms O displacement per axis at 300 K = 0.0086 nm
300 K estimate along, across axis = 18.58, 23.34
film = 5.0 nm, 19 planes; in-plane X contribution = 0.123
one O in eight stiffer by 60 eV/nm^2:
  linear amplitude change at 1 MV/cm = 1.61e-05 nm
  permittivity along axis = 20.11
```
